# Tr ln(1 + Q) from a Cholesky Factor: Cost and Rounding Error: test program

```python
# Result under test: for a symmetric positive semidefinite matrix Q,
#     Tr ln(1 + Q) = 2 * sum_P ln L_PP,   1 + Q = L L^T  (Cholesky),
# with about n^3/3 operations against 4 n^3/3 for Householder reduction.
# Q(w) is the direct-RPA matrix in an orthonormalized auxiliary basis:
#     Q_PR = 4 sum_ia B_P,ia B_R,ia gap_ia / (gap_ia^2 + w^2),
# B: three-index integrals, gap: orbital-energy differences, w: imaginary
# frequency.  E_c = (1/2pi) int_0^inf [Tr ln(1+Q) - Tr Q] dw.
# Hartree atomic units; u is the unit roundoff of double precision.
import math
import time
import numpy as np
import scipy.linalg as sla
from scipy.constants import physical_constants
from mpmath import mp
from pyscf import gto, scf, df
import pyscf.scf.hf as hf_module

hf_module.MUTE_CHKFILE = True
mp.dps = 40
u = np.finfo(float).eps / 2
rng = np.random.default_rng(7)


def logdet_cholesky(Q):
    L = np.linalg.cholesky(np.eye(len(Q)) + Q)
    return 2 * np.sum(np.log(np.diag(L)))


def logdet_eigen(Q):
    return np.sum(np.log(np.linalg.eigvalsh(np.eye(len(Q)) + Q)))


def logdet_exact(Q):
    """Spectral definition of Tr ln(1+Q), evaluated with 40 digits."""
    A = mp.matrix(Q.tolist()) + mp.eye(len(Q))
    return mp.fsum(mp.log(x) for x in mp.eigsy(A, eigvals_only=True))


def log1p_minus(s):
    """ln(1+s) - s without cancellation at small s."""
    s = np.asarray(s, dtype=float)
    small = np.abs(s) < 0.05
    t = np.where(small, s, 0.0)
    series = sum((-1) ** (k + 1) * t ** k / k for k in range(2, 17))
    big = np.where(small, 1.0, s)
    return np.where(small, series, np.log1p(big) - big)


def integrand_split(Q):
    """Tr ln(1+Q) - Tr Q from the Cholesky factor, Tr Q removed early."""
    L = np.linalg.cholesky(np.eye(len(Q)) + Q)
    off = np.sum(np.tril(L, -1) ** 2, axis=1)
    s = np.diag(Q) - off
    assert s.min() > -1e-12          # every pivot is at least one
    return np.sum(log1p_minus(s)) - np.sum(off)


def integrand_eigen_Q(Q):
    return np.sum(log1p_minus(np.linalg.eigvalsh(Q)))


def error_bounds(Q):
    A = np.eye(len(Q)) + Q
    n, inv, d = len(Q), np.linalg.inv(A), np.sqrt(np.diag(A))
    log_part = n * u * np.sum(np.abs(np.log(np.diag(A))) + 1)
    chol = (n + 2) * u * np.sum(np.abs(inv) * np.outer(d, d)) + log_part
    eig = n * u * np.linalg.norm(A, 2) * np.trace(inv) + log_part
    return chol, eig


# ---- two-by-two example ----
Q2 = np.array([[3.0, 2.0], [2.0, 4.0]])
L2 = np.linalg.cholesky(np.eye(2) + Q2)
ev2 = np.linalg.eigvalsh(np.eye(2) + Q2)
assert abs(logdet_cholesky(Q2) - np.sum(np.log(ev2))) < 1e-14
print("2x2 Q:", Q2.tolist())
print("2x2 Cholesky factor L:", L2.tolist())
print("2x2 squared diagonal of L:", np.round(np.diag(L2) ** 2, 6))
print("2x2 eigenvalues of 1+Q:", np.round(ev2, 6))
print(f"2x2 Tr ln(1+Q), Cholesky: {logdet_cholesky(Q2):.10f}")
print(f"2x2 Tr ln(1+Q), eigenvalues: {np.sum(np.log(ev2)):.10f}")


# ---- operation counts from working algorithms on counting numbers ----
class Counted:
    operations = 0

    def __init__(self, value):
        self.value = float(value)

    def _new(self, value):
        Counted.operations += 1
        return Counted(value)

    def __add__(self, other):
        return self._new(self.value + other.value)

    def __sub__(self, other):
        return self._new(self.value - other.value)

    def __mul__(self, other):
        return self._new(self.value * other.value)

    def __truediv__(self, other):
        return self._new(self.value / other.value)

    def sqrt(self):
        return self._new(math.sqrt(self.value))


def dot(x, y):
    total = x[0] * y[0]
    for a, b in zip(x[1:], y[1:]):
        total = total + a * b
    return total


def counted_cholesky(A):
    n = len(A)
    a = [[Counted(x) for x in row] for row in A]
    L = [[None] * n for _ in range(n)]
    Counted.operations = 0
    for j in range(n):
        for i in range(j, n):
            t = a[i][j]
            for k in range(j):
                t = t - L[i][k] * L[j][k]
            L[i][j] = t.sqrt() if i == j else t / L[j][j]
    count = Counted.operations
    return count, 2 * sum(math.log(L[i][i].value) for i in range(n))


def counted_tridiagonal(A):
    n = len(A)
    a = [[Counted(x) for x in row] for row in A]
    off = []
    Counted.operations = 0
    for k in range(n - 2):
        idx = range(k + 1, n)
        v = [a[i][k] for i in idx]
        norm = dot(v, v).sqrt()
        alpha = Counted(-math.copysign(norm.value, v[0].value))
        off.append(alpha.value)
        v[0] = v[0] - alpha
        beta = Counted(2) / dot(v, v)
        p = [beta * dot([a[i][j] for j in idx], v) for i in idx]
        half = Counted(0.5) * beta * dot(p, v)
        w = [pi - half * vi for pi, vi in zip(p, v)]
        for r, i in enumerate(idx):
            for c in range(r + 1):
                j = k + 1 + c
                a[i][j] = a[i][j] - (v[r] * w[c] + w[r] * v[c])
                a[j][i] = a[i][j]
    count = Counted.operations
    off.append(a[n - 1][n - 2].value)
    diag = np.array([a[i][i].value for i in range(n)])
    return count, sla.eigvalsh_tridiagonal(diag, np.array(off))


sizes = [6, 10, 14, 18]
chol_counts, tri_counts = [], []
for n in sizes:
    G = rng.standard_normal((n, n))
    A = np.eye(n) + G @ G.T / n
    count, value = counted_cholesky(A)
    assert abs(value - np.linalg.slogdet(A)[1]) < 1e-11
    assert count == n * (n + 1) * (2 * n + 1) // 6
    chol_counts.append(count)
    count, spectrum = counted_tridiagonal(A)
    assert np.allclose(spectrum, np.linalg.eigvalsh(A), atol=1e-11)
    tri_counts.append(count)
# third difference of a cubic polynomial = 6 * leading coefficient * step^3
step = sizes[1] - sizes[0]
lead_chol = np.diff(chol_counts, 3)[0] / (6 * step ** 3)
lead_tri = np.diff(tri_counts, 3)[0] / (6 * step ** 3)
assert abs(lead_chol - 1 / 3) < 1e-12 and abs(lead_tri - 4 / 3) < 1e-12
print("Counted matrix sizes n:", sizes)
print("Cholesky operations:", chol_counts)
print("Householder reduction operations:", tri_counts)
print(f"Coefficient of n^3, Cholesky: {lead_chol:.6f}")
print(f"Coefficient of n^3, Householder: {lead_tri:.6f}")


# ---- measured times of library routines ----
def best_time(function, A):
    times = []
    for _ in range(3):
        start = time.perf_counter()
        function(A)
        times.append(time.perf_counter() - start)
    return 1e3 * min(times)


for n in (400, 800):
    G = rng.standard_normal((n, n))
    A = np.eye(n) + G @ G.T / n
    t_c = best_time(np.linalg.cholesky, A)
    t_e = best_time(np.linalg.eigvalsh, A)
    t_v = best_time(np.linalg.eigh, A)
    assert t_c < t_e and t_c < t_v
    print(f"n={n} time in ms: Cholesky {t_c:.2f}, eigenvalues {t_e:.1f}, "
          f"with eigenvectors {t_v:.1f}")
    print(f"n={n} time ratio to Cholesky: eigenvalues {t_e / t_c:.1f}, "
          f"with eigenvectors {t_v / t_c:.1f}")

# ---- water: orbitals and three-index integrals ----
bond, angle = 0.96, 104.5
mol = gto.M(atom=f"O; H 1 {bond}; H 1 {bond} 2 {angle}",
            basis="cc-pvdz", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
aux = df.addons.make_auxmol(mol, "cc-pvdz-ri")
three = df.incore.aux_e2(mol, aux, "int3c2e", aosym="s1")
nocc = mol.nelectron // 2
Co, Cv = mf.mo_coeff[:, :nocc], mf.mo_coeff[:, nocc:]
ia = np.einsum("mnP,mi,na->Pia", three, Co, Cv, optimize=True)
naux = ia.shape[0]
metric_factor = np.linalg.cholesky(aux.intor("int2c2e"))
B = sla.solve_triangular(metric_factor, ia.reshape(naux, -1), lower=True)
gap = (mf.mo_energy[None, nocc:] - mf.mo_energy[:nocc, None]).ravel()
assert gap.min() > 0


def rpa_matrix(w):
    X = B * np.sqrt(4 * gap / (gap ** 2 + w ** 2))
    Q = X @ X.T
    return 0.5 * (Q + Q.T)


print(f"Water: O-H {bond} angstrom, angle {angle} degrees")
print(f"Orbitals: {nocc} occupied, {Cv.shape[1]} virtual; "
      f"pairs {len(gap)}; auxiliary functions {naux}")
print(f"Hartree-Fock energy: {mf.e_tot:.6f} hartree")
print(f"Orbital gaps: {gap.min():.4f} to {gap.max():.4f} hartree")

# ---- zero frequency: value, definition, rounding error ----
Q0 = rpa_matrix(0.0)
q0 = np.linalg.eigvalsh(Q0)
assert q0.min() > -1e-12
exact0 = logdet_exact(Q0)
chol0, eig0 = logdet_cholesky(Q0), logdet_eigen(Q0)
err_c0 = abs(float(mp.mpf(float(chol0)) - exact0))
err_e0 = abs(float(mp.mpf(float(eig0)) - exact0))
x, wx = np.polynomial.legendre.leggauss(24)
coupling = sum(0.5 * wi * np.trace(np.linalg.solve(
    np.eye(naux) + 0.5 * (xi + 1) * Q0, Q0)) for xi, wi in zip(x, wx))
assert abs(coupling - chol0) < 1e-10
bound_c0, bound_e0 = error_bounds(Q0)
assert err_c0 < bound_c0 and err_e0 < bound_e0
split0 = integrand_split(Q0)
trace0 = mp.fsum(mp.mpf(float(t)) for t in np.diag(Q0))
assert abs(float(mp.mpf(float(split0)) - (exact0 - trace0))) < 1e-12

# exact residual E = L L^T - (1+Q) and the first-order error Tr(A^-1 E)
L0 = np.linalg.cholesky(np.eye(naux) + Q0)
to_mp = lambda M: np.array([[mp.mpf(float(t)) for t in r] for r in M],
                           dtype=object)
L_mp = to_mp(L0)
E = (L_mp @ L_mp.T - to_mp(Q0)
     - np.array(np.eye(naux, dtype=int).tolist(), dtype=object))
E = E.astype(float)
predicted = np.sum(np.linalg.inv(np.eye(naux) + Q0) * E)
actual = float(2 * mp.fsum(mp.log(L_mp[i, i]) for i in range(naux)) - exact0)
assert abs(predicted - actual) < 1e-22 + 1e-6 * abs(actual)
print(f"w=0: largest eigenvalue of Q {q0.max():.6f}")
print(f"w=0: Tr Q {np.trace(Q0):.10f}")
print(f"w=0: Tr ln(1+Q), Cholesky {chol0:.12f}")
print(f"w=0: Tr ln(1+Q), eigenvalues {eig0:.12f}")
print(f"w=0: Tr ln(1+Q), 40-digit reference {mp.nstr(exact0, 20)}")
print(f"w=0: Tr ln(1+Q), coupling integral {coupling:.12f}")
print(f"w=0: error, Cholesky {err_c0:.1e}, eigenvalues {err_e0:.1e}")
print(f"w=0: error bound, Cholesky {bound_c0:.1e}, "
      f"eigenvalues {bound_e0:.1e}")
print(f"w=0: factor error, predicted {predicted:.6e}, actual {actual:.6e}")

# ---- badly scaled model matrix ----
n = 20
scale = rng.permutation(np.logspace(0, 5, n))
G = rng.standard_normal((n, 2 * n))
G /= np.linalg.norm(G, axis=1)[:, None]
C = 0.5 * np.eye(n) + 0.5 * G @ G.T
Qs = scale[:, None] * C * scale[None, :]
Qs = 0.5 * (Qs + Qs.T)
exact_s = logdet_exact(Qs)
err_cs = abs(float(mp.mpf(float(logdet_cholesky(Qs))) - exact_s))
err_es = abs(float(mp.mpf(float(logdet_eigen(Qs))) - exact_s))
bound_cs, bound_es = error_bounds(Qs)
assert err_cs < bound_cs and err_es < bound_es
assert err_es > 100 * err_cs
print(f"Scaled model: n={n}, scales {scale.min():.0f} to {scale.max():.0f}")
print(f"Scaled model: Tr ln(1+Q) {float(exact_s):.10f}")
print(f"Scaled model: error, Cholesky {err_cs:.1e}, "
      f"eigenvalues {err_es:.1e}")
print(f"Scaled model: bound, Cholesky {bound_cs:.1e}, "
      f"eigenvalues {bound_es:.1e}")

# ---- cancellation at high frequency ----
print("F = Tr ln(1+Q) - Tr Q; relative errors of direct subtraction:")
for w in (1.0, 10.0, 100.0, 1000.0):
    Q = rpa_matrix(w)
    F = integrand_split(Q)
    assert abs(F - integrand_eigen_Q(Q)) < 1e-11 * abs(F)
    rel_c = abs((logdet_cholesky(Q) - np.trace(Q)) / F - 1)
    rel_e = abs((logdet_eigen(Q) - np.trace(Q)) / F - 1)
    print(f"w={w:.0f} hartree: F {F:.6e}, Cholesky {rel_c:.1e}, "
          f"eigenvalues {rel_e:.1e}")
power, series = Q.copy(), 0.0
for k in range(2, 8):
    power = power @ Q
    series += (-1) ** (k + 1) * np.trace(power) / k
rel_split = abs(F / series - 1)
assert rel_split < 1e-11 and rel_c > 100 * rel_split
print(f"w=1000 hartree: F from power series {series:.6e}")
print(f"w=1000 hartree: relative error of split formula {rel_split:.1e}")

# ---- correlation energy ----
w0, npts = 2.0, 48
x, wx = np.polynomial.legendre.leggauss(npts)
freq = w0 * (1 + x) / (1 - x)
weight = wx * 2 * w0 / (1 - x) ** 2 / (2 * np.pi)
matrices = [rpa_matrix(w) for w in freq]
F_split = np.array([integrand_split(Q) for Q in matrices])
F_eigQ = np.array([integrand_eigen_Q(Q) for Q in matrices])
F_plain = np.array([logdet_cholesky(Q) - np.trace(Q) for Q in matrices])
E_split, E_eigQ, E_plain = (weight @ F for F in (F_split, F_eigQ, F_plain))
# independent: half the sum of (RPA - Tamm-Dancoff) excitation energies
K = B.T @ B
root = np.sqrt(gap)
omega2 = np.linalg.eigvalsh(np.diag(gap ** 2)
                            + 4 * root[:, None] * K * root[None, :])
E_modes = 0.5 * (np.sum(np.sqrt(omega2)) - np.sum(gap) - 2 * np.trace(K))
assert abs(E_split - E_modes) < 1e-9
assert abs(E_split - E_eigQ) < 1e-12
assert abs(E_plain - E_split) < 1e-9
node_error = weight * np.abs(F_plain - F_split)
share = node_error[freq > 100].sum() / node_error.sum()
assert share > 0.5
ev = physical_constants["Hartree energy in eV"][0]
print(f"Quadrature: {npts} points, scale {w0} hartree, "
      f"highest node {freq.max():.1f} hartree")
print(f"Largest weight, including 1/(2 pi): {weight.max():.1f} hartree")
print(f"E_c, split Cholesky: {E_split:.12f} hartree = {E_split * ev:.6f} eV")
print(f"E_c, eigenvalues of Q: {E_eigQ:.12f} hartree")
print(f"E_c, direct Cholesky subtraction: {E_plain:.12f} hartree")
print(f"E_c, RPA excitation energies: {E_modes:.12f} hartree")
print(f"Direct minus split: {E_plain - E_split:.1e} hartree")
print(f"Share of summed node errors above 100 hartree: {share:.4f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
2x2 Q: [[3.0, 2.0], [2.0, 4.0]]
2x2 Cholesky factor L: [[2.0, 0.0], [1.0, 2.0]]
2x2 squared diagonal of L: [4. 4.]
2x2 eigenvalues of 1+Q: [2.438447 6.561553]
2x2 Tr ln(1+Q), Cholesky: 2.7725887222
2x2 Tr ln(1+Q), eigenvalues: 2.7725887222
Counted matrix sizes n: [6, 10, 14, 18]
Cholesky operations: [91, 385, 1015, 2109]
Householder reduction operations: [364, 1592, 4196, 8688]
Coefficient of n^3, Cholesky: 0.333333
Coefficient of n^3, Householder: 1.333333
n=400 time in ms: Cholesky 3.10, eigenvalues 10.0, with eigenvectors 22.9
n=400 time ratio to Cholesky: eigenvalues 3.2, with eigenvectors 7.4
n=800 time in ms: Cholesky 16.24, eigenvalues 68.6, with eigenvectors 180.6
n=800 time ratio to Cholesky: eigenvalues 4.2, with eigenvectors 11.1
Water: O-H 0.96 angstrom, angle 104.5 degrees
Orbitals: 5 occupied, 19 virtual; pairs 95; auxiliary functions 84
Hartree-Fock energy: -76.026654 hartree
Orbital gaps: 0.6781 to 24.6954 hartree
w=0: largest eigenvalue of Q 1.214992
w=0: Tr Q 5.4898009347
w=0: Tr ln(1+Q), Cholesky 4.631986277816
w=0: Tr ln(1+Q), eigenvalues 4.631986277816
w=0: Tr ln(1+Q), 40-digit reference 4.6319862778164369066
w=0: Tr ln(1+Q), coupling integral 4.631986277816
w=0: error, Cholesky 3.4e-18, eigenvalues 1.8e-15
w=0: error bound, Cholesky 1.8e-12, eigenvalues 2.5e-12
w=0: factor error, predicted 3.800924e-16, actual 3.800924e-16
Scaled model: n=20, scales 1 to 100000
Scaled model: Tr ln(1+Q) 230.2923398181
Scaled model: error, Cholesky 4.0e-14, eigenvalues 1.7e-10
Scaled model: bound, Cholesky 6.7e-13, eigenvalues 2.0e-05
F = Tr ln(1+Q) - Tr Q; relative errors of direct subtraction:
w=1 hartree: F -5.250858e-01, Cholesky 8.9e-16, eigenvalues 1.5e-14
w=10 hartree: F -3.766152e-03, Cholesky 2.1e-13, eigenvalues 5.2e-13
w=100 hartree: F -1.258919e-06, Cholesky 8.3e-10, eigenvalues 5.9e-09
w=1000 hartree: F -1.337260e-10, Cholesky 9.3e-06, eigenvalues 5.6e-05
w=1000 hartree: F from power series -1.337260e-10
w=1000 hartree: relative error of split formula 2.2e-16
Quadrature: 48 points, scale 2.0 hartree, highest node 3252.7 hartree
Largest weight, including 1/(2 pi): 1329.1 hartree
E_c, split Cholesky: -0.231294149663 hartree = -6.293834 eV
E_c, eigenvalues of Q: -0.231294149663 hartree
E_c, direct Cholesky subtraction: -0.231294149664 hartree
E_c, RPA excitation energies: -0.231294149663 hartree
Direct minus split: -1.3e-12 hartree
Share of summed node errors above 100 hartree: 0.9893
ALL CHECKS PASSED
```
